# Blöchl's separable pseudopotential and its convergence to the semilocal operator: a program that tests the result

```python
"""
Result under test: for a radial potential v(r) in one angular channel, the
separable operator
    V_N = sum_ij V|phi_i> (B^-1)_ij <phi_j|V,   B_ij = <phi_i|V|phi_j>,
acts exactly on every phi_k and converges to V on fixed states, and in the
resolvent of the Hamiltonian, when v has one sign and the set becomes complete.
It does not converge in operator norm. If v changes sign, B can be singular;
functions cut at the sign change restore stability.

Symbols: r radius (angstrom), energies in eV, u(r) = r R(r) for an s state.
H_loc = kinetic + local potential, H = H_loc + V, H_N = H_loc + V_N.
W = sqrt|v|, S = sign(v), Q = orthonormal basis of span{W phi_i},
sigma = least singular value of Q^T S Q.
States are vectors sqrt(h) u(r_i) on a sine grid with spacing h.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, eval_genlaguerre

# ---------- constants and model parameters ----------
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e20       # eV angstrom^2
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e10        # eV angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
charge, soft = 2.0, 0.2
height, length, node = 100.0, 1.0, 1.0
box, points, osc = 12.0, 479, 0.6
floor = 20.0      # lowest eigenvalue of the shifted local Hamiltonian, eV


def v_local(r):
    return -charge * coul * erf(r / soft) / r


def v_repulsive(r):
    return height * np.exp(-(r / length)**2)


# ---------- sine grid and Hamiltonians ----------
h = box / (points + 1)
idx = np.arange(1, points + 1)
r = h * idx
sines = np.sqrt(2 / (points + 1)) * np.sin(
    np.pi * np.outer(idx, idx) / (points + 1))
kinetic = (sines * (kin * (np.pi * idx / box)**2)) @ sines.T
H_loc = kinetic + np.diag(v_local(r))
v = v_repulsive(r)
V = np.diag(v)
H = H_loc + V
E_loc, C_loc = np.linalg.eigh(H_loc)
E, C = np.linalg.eigh(H)
E0, psi = E[0], C[:, 0]


def oscillators(count, b=osc):
    """s-type oscillator functions of length b, normalized on the grid."""
    x = (r / b)**2
    cols = [r * eval_genlaguerre(n, 0.5, x) * np.exp(-x / 2)
            for n in range(count)]
    X = np.array(cols).T
    return X / np.linalg.norm(X, axis=0)


def separable_direct(pot, X):
    """The definition, with the inverse of B."""
    VX = pot[:, None] * X
    return VX @ np.linalg.solve(X.T @ VX, VX.T)


def separable_projector(pot, X):
    """The projector form; also returns sigma and Q."""
    W, S = np.sqrt(np.abs(pot)), np.sign(pot)
    Q = np.linalg.qr(W[:, None] * X)[0]
    M = Q.T @ (S[:, None] * Q)
    left = (W * S)[:, None] * Q
    sep = left @ np.linalg.solve(M, left.T)
    sigma = np.linalg.svd(M, compute_uv=False)[-1]
    return (sep + sep.T) / 2, sigma, Q


# ---------- independent finite-difference value of the ground level ----------
n_fd = 4799
h_fd = box / (n_fd + 1)
r_fd = h_fd * np.arange(1, n_fd + 1)
E0_fd = eigh_tridiagonal(
    2 * kin / h_fd**2 + v_local(r_fd) + v_repulsive(r_fd),
    np.full(n_fd - 1, -kin / h_fd**2),
    eigvals_only=True, select="i", select_range=(0, 0))[0]
assert abs(E0_fd - E0) < 2e-3     # second-order finite-difference error

print(f"kinetic constant hbar^2/2m = {kin:.5f} eV angstrom^2")
print(f"Coulomb constant = {coul:.5f} eV angstrom")
print(f"charge = {charge:.0f}, softening length = {soft} angstrom")
print(f"V height = {height:.0f} eV, length = {length} angstrom")
print(f"box radius = {box:.0f} angstrom, grid step = {h:.3f} angstrom")
print(f"oscillator length = {osc} angstrom")
print("local levels 0,1,2,3 (eV):", *[f"{e:.4f}" for e in E_loc[:4]])
print("semilocal levels 0,1,2 (eV):", *[f"{e:.4f}" for e in E[:3]])
print(f"semilocal ground level = {E0 / hartree:.5f} hartree")
print(f"finite-difference ground level = {E0_fd:.4f} eV")
print(f"<psi0|V|psi0> = {psi @ (v * psi):.4f} eV")

# ---------- exact action, basis invariance, projector form, fit error ----------
X = oscillators(6)
sep = separable_direct(v, X)
assert np.allclose(sep @ X, v[:, None] * X, atol=1e-7 * height)
mix = np.eye(6) + 0.3 * np.triu(np.ones((6, 6)), 1)
assert np.allclose(separable_direct(v, X @ mix), sep, atol=1e-7 * height)
assert np.allclose(separable_projector(v, X)[0], sep, atol=1e-7 * height)
W = np.sqrt(v)
coef = np.linalg.lstsq(W[:, None] * X, W * psi, rcond=None)[0]
fit = np.sum((W * (psi - X @ coef))**2)
gap = psi @ (v * psi) - psi @ sep @ psi
assert abs(fit - gap) < 1e-7 * height
print(f"N=6 <psi0|V-V_N|psi0> = {gap:.6f} eV, fit gives {fit:.6f} eV")

# ---------- convergence for a potential of one sign ----------
shift = floor - E_loc[0]
A_inv_half = (C_loc / np.sqrt(E_loc + shift)) @ C_loc.T
resolvent = np.linalg.inv(H + shift * np.eye(points))
print(f"shift c = {shift:.4f} eV, floor c0 = {floor:.0f} eV")
print("N | E0(N) eV | E0-E0(N) eV | |(V-V_N)psi0| eV")
sizes = [1, 2, 3, 4, 6, 8, 10, 12]
levels, deltas, actions, norm_rows = [], [], [], []
previous = np.zeros_like(V)
for N in sizes:
    sep = separable_projector(v, oscillators(N))[0]
    diff = V - sep
    spectrum = np.linalg.eigvalsh(diff)
    assert spectrum[0] > -1e-7 * height                       # V_N <= V
    assert np.linalg.eigvalsh(sep - previous)[0] > -1e-7 * height
    # rank bound: N projectors cannot remove more than N large values of v
    assert np.sort(v)[::-1][N] - 1e-6 <= spectrum[-1] <= height + 1e-6
    delta = np.linalg.eigvalsh(A_inv_half @ diff @ A_inv_half)[-1]
    res_N = np.linalg.inv(H_loc + sep + shift * np.eye(points))
    res_err = np.max(np.abs(np.linalg.eigvalsh(res_N - resolvent)))
    assert res_err <= delta / floor + 1e-10
    level = np.linalg.eigvalsh(H_loc + sep)[0]
    assert level <= E_loc[N] + 1e-6
    action = np.linalg.norm(diff @ psi)
    levels.append(level)
    deltas.append(delta)
    actions.append(action)
    norm_rows.append((N, spectrum[-1], delta, res_err))
    previous = sep
    print(f"{N:2d} | {level:.5f} | {E0 - level:.6f} | {action:.5f}")
print("N | |V-V_N| eV | delta_N | resolvent error 1/eV")
for N, norm, delta, res_err in norm_rows:
    print(f"{N:2d} | {norm:.3f} | {delta:.5f} | {res_err:.3e}")
assert np.all(np.diff(levels) > -1e-6) and levels[-1] <= E0 + 1e-6
assert E0 - levels[-1] < 0.02
assert np.all(np.diff(deltas) < 1e-8) and deltas[-1] < 0.5 * deltas[0]
assert actions[-1] < 0.1 * actions[0]
assert norm_rows[-1][1] > 0.85 * height

# ---------- semilocal eigenstates as the function set: ghosts ----------
print("eigenstate set: N | levels 0,1,2 of H_N eV | ghosts below E0")
for N in (1, 2, 3):
    sep = separable_projector(v, C[:, :N])[0]
    H_N = H_loc + sep
    assert np.allclose(H_N @ C[:, :N], C[:, :N] * E[:N], atol=1e-5)
    low = np.linalg.eigvalsh(H_N)
    ghosts = int(np.sum(low < E0 - 1e-4))
    if N == 1:
        assert E_loc[1] < E0 and ghosts >= 1
    print(f"{N} |", *[f"{e:.4f}" for e in low[:3]], f"| {ghosts}")

# ---------- a potential that changes sign ----------
w = v * (1 - (r / node)**2)
E_w, C_w = np.linalg.eigh(H_loc + np.diag(w))
chi = C_w[:, 0]
b_singular = 1 / np.sqrt(1.5 / node**2 - 1 / length**2)
phi = oscillators(1, b_singular)[:, 0]
B_singular = phi @ (w * phi)
assert abs(B_singular) < 1e-8 * (phi @ (np.abs(w) * phi))
print(f"sign-changing V: zero at {node} angstrom, E0 = {E_w[0]:.4f} eV")
print(f"singular length = {b_singular:.5f} angstrom")
print(f"there |B| < 1e-8 eV: {abs(B_singular) < 1e-8}, "
      f"<|V|> = {phi @ (np.abs(w) * phi):.4f} eV")
strengths = []
for b in (1.40, 1.43):
    phi = oscillators(1, b)[:, 0]
    B = phi @ (w * phi)
    strengths.append(np.sum((w * phi)**2) / B)
    print(f"b = {b:.2f} angstrom: B = {B:.5f} eV, "
          f"V_1 eigenvalue = {strengths[-1]:.1f} eV")
assert strengths[0] > 10 * height and strengths[1] < -10 * height

print("total functions | uncut: sigma, E0 error eV | cut: sigma, E0 error eV")
W_w = np.sqrt(np.abs(w))
for total in (4, 8, 12, 16):
    half = oscillators(total // 2)
    inner = (w > 0)[:, None]
    cut = np.hstack([half * inner, half * ~inner])
    cut = cut / np.linalg.norm(cut, axis=0)
    row = []
    for functions in (oscillators(total), cut):
        sep, sigma, Q = separable_projector(w, functions)
        target = W_w * chi
        missing = np.linalg.norm(target - Q @ (Q.T @ target))
        bound = W_w.max() * (1 + 1 / sigma) * missing
        error = np.linalg.norm(w * chi - sep @ chi)
        assert error <= bound * (1 + 1e-6) + 1e-6
        level = np.linalg.eigvalsh(H_loc + sep)[0]
        row += [sigma, level - E_w[0]]
    assert abs(row[2] - 1) < 1e-7
    print(f"{total:2d} | {row[0]:.5f}, {row[1]:.6f} | "
          f"{row[2]:.5f}, {row[3]:.6f}")
assert abs(row[3]) < 0.05

print("done: every assertion held")
```

Running it gives:

```
kinetic constant hbar^2/2m = 3.80998 eV angstrom^2
Coulomb constant = 14.39965 eV angstrom
charge = 2, softening length = 0.2 angstrom
V height = 100 eV, length = 1.0 angstrom
box radius = 12 angstrom, grid step = 0.025 angstrom
oscillator length = 0.6 angstrom
local levels 0,1,2,3 (eV): -39.9485 -11.6369 -5.4445 -3.1040
semilocal levels 0,1,2 (eV): -8.1752 -4.2099 -2.3978
semilocal ground level = -0.30043 hartree
finite-difference ground level = -8.1752 eV
<psi0|V|psi0> = 1.7572 eV
N=6 <psi0|V-V_N|psi0> = 0.009417 eV, fit gives 0.009417 eV
shift c = 59.9485 eV, floor c0 = 20 eV
N | E0(N) eV | E0-E0(N) eV | |(V-V_N)psi0| eV
 1 | -12.15281 | 3.977617 | 4.47108
 2 | -9.40896 | 1.233767 | 3.31838
 3 | -8.56006 | 0.384873 | 1.89567
 4 | -8.29449 | 0.119296 | 1.05250
 6 | -8.18488 | 0.009695 | 0.27993
 8 | -8.17592 | 0.000728 | 0.07482
10 | -8.17524 | 0.000054 | 0.02151
12 | -8.17519 | 0.000004 | 0.00724
N | |V-V_N| eV | delta_N | resolvent error 1/eV
 1 | 99.934 | 1.08660 | 6.670e-03
 2 | 99.932 | 0.56019 | 2.498e-03
 3 | 99.931 | 0.36109 | 1.196e-03
 4 | 99.930 | 0.26638 | 7.027e-04
 6 | 99.928 | 0.17719 | 3.384e-04
 8 | 99.926 | 0.13460 | 2.025e-04
10 | 99.924 | 0.10936 | 1.359e-04
12 | 99.923 | 0.09251 | 9.798e-05
eigenstate set: N | levels 0,1,2 of H_N eV | ghosts below E0
1 | -33.1479 -8.1752 -4.2241 | 1
2 | -21.3615 -8.1752 -4.2099 | 1
3 | -8.1752 -4.9638 -4.2099 | 0
sign-changing V: zero at 1.0 angstrom, E0 = -22.0328 eV
singular length = 1.41421 angstrom
there |B| < 1e-8 eV: True, <|V|> = 11.8651 eV
b = 1.40 angstrom: B = 0.13268 eV, V_1 eigenvalue = 2762.6 eV
b = 1.43 angstrom: B = -0.13877 eV, V_1 eigenvalue = -2510.4 eV
total functions | uncut: sigma, E0 error eV | cut: sigma, E0 error eV
 4 | 0.77799, 0.028460 | 1.00000, 0.325772
 8 | 0.74154, -0.000014 | 1.00000, 0.009962
12 | 0.67020, -0.000002 | 1.00000, 0.000291
16 | 0.03513, 0.000007 | 1.00000, 0.000009
done: every assertion held
```
